# An Overtilted Weyl Node Does Not Fix Its Density of States: a program that tests the result

```python
"""Density of states D(E) of a tilted Weyl node, H = w*kz + v*sigma.k.

Result under test: for w < v the node gives D = v E^2/(2 pi^2 (v^2-w^2)^2)
without a cutoff.  For w > v the linear model diverges as cutoff squared, and
D(0) is finite only through higher-order terms, which also fix its value.

Symbols: k is dimensionless (wave vector times lattice constant);
v = Weyl speed, w = tilt, A = coefficient of an added k^2 term, all in eV;
E = energy from the node in eV; D in states per eV per cell.
Lattice model: gamma = tilt, m = second-order mass term, hopping 1 eV.
"""
import numpy as np

PI = np.pi


def gaussian(x, sigma):
    return np.exp(-0.5 * (x / sigma) ** 2) / (sigma * np.sqrt(2 * PI))


def summed_dos(w, v, A, E, rho_max, z_max, sigma, ball=None, n=1500):
    """D from its definition: broadened delta functions summed over k."""
    rho = ((np.arange(n) + 0.5) * rho_max / n)[:, None]
    z = ((np.arange(2 * n) + 0.5) * z_max / n - z_max)[None, :]
    k = np.sqrt(rho**2 + z**2)
    scalar = w * z + A * k**2 - E
    density = gaussian(scalar + v * k, sigma) + gaussian(scalar - v * k, sigma)
    if ball is not None:
        density = density * (k < ball)
    cell = (rho_max / n) * (z_max / n)
    return float(np.sum(density * rho) * cell * 2 * PI / (2 * PI) ** 3)


def undertilted_dos(w, v, E):
    return v * E**2 / (2 * PI**2 * (v**2 - w**2) ** 2)


def ball_dos(w, v, E, cutoff):
    bend = (w**2 + v**2) / (w**2 - v**2) ** 2
    return (cutoff**2 - bend * E**2) / (4 * PI**2 * w)


def cylinder_dos(w, v, cutoff):
    return w * cutoff**2 / (4 * PI**2 * (w**2 - v**2))


def quadratic_dos(w, v, A, E):
    p, q = w + v, w - v
    root_sum = p * np.sqrt(p**2 + 4 * A * E) + q * np.sqrt(q**2 + 4 * A * E)
    return root_sum / (8 * PI**2 * w * A**2)


def lattice_bands(kx, ky, kz, gamma, m):
    mass = np.cos(kz) + m * (2 - np.cos(kx) - np.cos(ky))
    size = np.sqrt(np.sin(kx) ** 2 + np.sin(ky) ** 2 + mass**2)
    return gamma * np.cos(kz) - size, gamma * np.cos(kz) + size


def lattice_matrix(kx, ky, kz, gamma, m):
    mass = np.cos(kz) + m * (2 - np.cos(kx) - np.cos(ky))
    off = np.sin(kx) - 1j * np.sin(ky)
    tilt = gamma * np.cos(kz)
    return np.array([[tilt + mass, off], [np.conj(off), tilt - mass]])


def lattice_zone_sum(gamma, m, sigma, n=240):
    """Broadened D(0) from a full 3D sum; one octant suffices by symmetry."""
    grid = (np.arange(n) + 0.5) * PI / n
    ky, kz = grid[:, None], grid[None, :]
    total = 0.0
    for kx in grid:
        low, high = lattice_bands(kx, ky, kz, gamma, m)
        total += np.sum(gaussian(low, sigma) + gaussian(high, sigma))
    return float(total / n**3)


def lattice_surface_dos(gamma, m, ball=None, n=2400):
    """D(0) with kz removed by solving the zero-energy condition for cos kz.

    With ball given, only points within that distance of either node count."""
    side = PI if ball is None else ball
    grid = (np.arange(n) + 0.5) * side / n
    kx, ky = grid[:, None], grid[None, :]
    mass = m * (2 - np.cos(kx) - np.cos(ky))
    spin = np.sin(kx) ** 2 + np.sin(ky) ** 2
    disc = gamma**2 * mass**2 + (gamma**2 - 1) * spin
    root = np.sqrt(np.where(disc > 0, disc, 1.0))
    total = 0.0
    for sign in (-1, 1):
        c = (mass + sign * root) / (gamma**2 - 1)
        valid = (disc > 0) & (np.abs(c) < 1)
        safe_c = np.where(valid, c, 0.0)
        if ball is not None:
            valid &= kx**2 + ky**2 + np.arcsin(safe_c) ** 2 < ball**2
        term = 2 * gamma * np.abs(safe_c) / (root * np.sqrt(1 - safe_c**2))
        total += np.sum(np.where(valid, term, 0.0))
    return float(4 * total * (side / n) ** 2 / (2 * PI) ** 3)


def close(a, b, rel):
    assert abs(a - b) <= rel * abs(b), (a, b, rel)


v, w_under, w_over, E_test = 1.0, 0.5, 1.5, 0.3
U = "states/(eV cell)"
print(f"Weyl speed v = {v:.1f} eV; tilts w = {w_under:.1f} and {w_over:.1f} eV")

# Linear node, undertilted: enlarging the cutoff must change nothing.
# Broadening changes E^2 by sigma^2, about 0.1 percent here.
formula = undertilted_dos(w_under, v, E_test)
print(f"Linear, w={w_under}, E={E_test} eV: formula D = {formula:.5f} {U}")
for cutoff in (1.0, 2.0):
    value = summed_dos(w_under, v, 0, E_test, cutoff, 1.5 * cutoff, 0.01)
    close(value, formula, 0.005)
    print(f"  k-sum, cutoff {cutoff:.0f}: D = {value:.5f} {U}")

# Linear node, overtilted: value and energy dependence follow the cutoff.
print(f"Linear, w={w_over}, k-sum | formula, D in {U}:")
for cutoff in (1.0, 2.0):
    for E in (0.0, E_test):
        args = (w_over, v, 0, E, cutoff, 1.5 * cutoff, 0.01)
        in_ball = summed_dos(*args, ball=cutoff)
        in_cylinder = summed_dos(*args)
        f_ball = ball_dos(w_over, v, E, cutoff)
        f_cyl = cylinder_dos(w_over, v, cutoff)
        close(in_ball, f_ball, 0.005)
        close(in_cylinder, f_cyl, 0.005)
        print(f"  cutoff {cutoff:.0f}, E={E:.1f} eV: ball {in_ball:.5f} |"
              f" {f_ball:.5f}; cylinder {in_cylinder:.5f} | {f_cyl:.5f}")

# Quadratic completion: closed surfaces, finite and smooth D.
print(f"With A k^2 added, w={w_over}, k-sum | formula, D in {U}:")
for A, E in ((0.25, 0.0), (0.5, 0.0), (0.5, -0.05), (0.5, 0.1)):
    value = summed_dos(w_over, v, A, E, 2 / A, 3 / A, 0.02)
    formula = quadratic_dos(w_over, v, A, E)
    close(value, formula, 0.005)
    print(f"  A={A:.2f} eV, E={E:.2f} eV: {value:.5f} | {formula:.5f}")
A = 0.5
at_node = quadratic_dos(w_over, v, A, 0.0)
close(at_node, (w_over**2 + v**2) / (4 * PI**2 * w_over * A**2), 1e-12)
step = 1e-4
slope = (quadratic_dos(w_over, v, A, step)
         - quadratic_dos(w_over, v, A, -step)) / (2 * step)
close(slope, 1 / (2 * PI**2 * w_over * A), 1e-5)
print(f"  slope dD/dE at E=0, A={A} eV: {slope:.5f} states/(eV^2 cell)")

# Undertilted node with the same completion: only a detached sheet at E = 0.
detached = summed_dos(w_under, v, A, 0, 2 / A, 3 / A, 0.02)
detached_formula = v / (2 * PI**2 * A**2)
nearest = (v - w_under) / A
inside = summed_dos(w_under, v, A, 0, 2 / A, 3 / A, 0.02, ball=0.5 * nearest)
close(detached, detached_formula, 0.005)
assert inside < 0.002 * detached
print(f"With A={A} eV, w={w_under}: D(0) = {detached:.5f} |"
      f" {detached_formula:.5f} {U}")
print(f"  nearest point of detached sheet: k = {nearest:.2f} (dimensionless)")
print(f"  broadened part within k < {0.5 * nearest:.2f}: {inside:.6f} {U}")

# Lattice bands against diagonalization, and against the linear node.
rng = np.random.default_rng(4)
for m in (2.0, 3.0):
    for _ in range(20):
        point = rng.uniform(-PI, PI, 3)
        levels = np.linalg.eigvalsh(lattice_matrix(*point, w_over, m))
        assert np.allclose(levels, lattice_bands(*point, w_over, m), atol=1e-12)
        d = rng.normal(size=3)
        d *= 1e-4 / np.linalg.norm(d)
        near = np.linalg.eigvalsh(
            lattice_matrix(d[0], d[1], PI / 2 + d[2], w_over, m))
        linear = -w_over * d[2] + np.array([-v, v]) * np.linalg.norm(d)
        assert np.allclose(near, linear, rtol=0, atol=1e-7)

# Same linear nodes, different second-order term: D(0) must differ.
sigma, radius = 0.03, 0.05
print(f"Lattice, tilt {w_over} eV, broadening {sigma} eV, D(0) in {U}:")
lattice_values = []
for m in (2.0, 3.0):
    surface = lattice_surface_dos(w_over, m)
    zone = lattice_zone_sum(w_over, m, sigma)
    # Finite broadening and finite grids limit the agreement.  For m=3 the
    # surface integral is about 0.4 percent low: converged, it is 0.0552.
    close(zone, surface, 0.02)
    local = lattice_surface_dos(w_over, m, ball=radius)
    local_linear = 2 * ball_dos(w_over, v, 0.0, radius)
    close(local, local_linear, 0.03)  # corrections of order (m*radius)^2
    lattice_values.append(surface)
    print(f"  m={m:.0f} eV: surface integral {surface:.4f}, zone sum {zone:.4f}")
    print(f"    within {radius} of the two nodes: {local:.3e},"
          f" linear formula {local_linear:.3e}")
    print(f"    share of total from these balls: {100 * local / surface:.2f} %")
ratio = lattice_values[0] / lattice_values[1]
assert ratio > 1.1
print(f"  ratio D(0; m=2)/D(0; m=3) = {ratio:.2f}")

# Undertilted lattice: no zero-energy surface; broadening alone leaves sigma^2.
empty = lattice_surface_dos(w_under, 2.0)
smeared = lattice_zone_sum(w_under, 2.0, sigma)
expected = 2 * undertilted_dos(w_under, v, sigma)
assert empty == 0.0
close(smeared, expected, 0.05)
print(f"Lattice, tilt {w_under} eV, m=2 eV: surface D(0) = {empty:.4f} {U}")
print(f"  broadened zone sum {smeared:.3e}, two-node E^2 law {expected:.3e} {U}")
print("success")
```

Running it gives:

```
Weyl speed v = 1.0 eV; tilts w = 0.5 and 1.5 eV
Linear, w=0.5, E=0.3 eV: formula D = 0.00811 states/(eV cell)
  k-sum, cutoff 1: D = 0.00811 states/(eV cell)
  k-sum, cutoff 2: D = 0.00811 states/(eV cell)
Linear, w=1.5, k-sum | formula, D in states/(eV cell):
  cutoff 1, E=0.0 eV: ball 0.01688 | 0.01689; cylinder 0.03040 | 0.03040
  cutoff 1, E=0.3 eV: ball 0.01372 | 0.01373; cylinder 0.03040 | 0.03040
  cutoff 2, E=0.0 eV: ball 0.06755 | 0.06755; cylinder 0.12159 | 0.12159
  cutoff 2, E=0.3 eV: ball 0.06438 | 0.06439; cylinder 0.12159 | 0.12159
With A k^2 added, w=1.5, k-sum | formula, D in states/(eV cell):
  A=0.25 eV, E=0.00 eV: 0.87809 | 0.87812
  A=0.50 eV, E=0.00 eV: 0.21950 | 0.21953
  A=0.50 eV, E=-0.05 eV: 0.21587 | 0.21593
  A=0.50 eV, E=0.10 eV: 0.22575 | 0.22576
  slope dD/dE at E=0, A=0.5 eV: 0.06755 states/(eV^2 cell)
With A=0.5 eV, w=0.5: D(0) = 0.20272 | 0.20264 states/(eV cell)
  nearest point of detached sheet: k = 1.00 (dimensionless)
  broadened part within k < 0.50: 0.000037 states/(eV cell)
Lattice, tilt 1.5 eV, broadening 0.03 eV, D(0) in states/(eV cell):
  m=2 eV: surface integral 0.0870, zone sum 0.0870
    within 0.05 of the two nodes: 8.435e-05, linear formula 8.443e-05
    share of total from these balls: 0.10 %
  m=3 eV: surface integral 0.0550, zone sum 0.0552
    within 0.05 of the two nodes: 8.422e-05, linear formula 8.443e-05
    share of total from these balls: 0.15 %
  ratio D(0; m=2)/D(0; m=3) = 1.58
Lattice, tilt 0.5 eV, m=2 eV: surface D(0) = 0.0000 states/(eV cell)
  broadened zone sum 1.642e-04, two-node E^2 law 1.621e-04 states/(eV cell)
success
```
